# How fast does an ion current charge a low-k film?: a program that tests the result

```python
"""
Result under test: a constant net positive current density J charges the
surface of a film (thickness d, relative permittivity k, grounded metal below)
to the potential V in the time t = k*eps0*V/(J*d).
For d = 100 nm, k = 2.5, J = 1 mA/cm2 and V = 10 V this is roughly 0.2 ms.
The program also sizes the effects left out of this estimate.
Internal units are SI; printed units are those of process engineering.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

eps0, q_e = const.epsilon_0, const.e
nm = 1e-9
per_cm2 = 1e-4              # converts a density per m2 to one per cm2

# Film, current and target
d, k = 100 * nm, 2.5
J = 10.0                    # A/m2, equal to 1 mA/cm2
V_target = 10.0

# Rough or deliberately pessimistic values for the neglected effects
sheath, V_plasma = 0.3e-3, 30.0
V_float, T_e = 16.0, 3.0    # volts; electron temperature as energy/charge
buried, damaged, k_damaged = 4 * nm, 10 * nm, 4.0
J_leak = 1e-2               # A/m2 at the target voltage
photon_flux = 1e19          # per m2 per s
barrier, mass_ratio = 3.0, 0.4
F_break = 5e8               # V/m
rf_frequency = 13.56e6


def surface_potential(charge, thickness=d, spread=0.0, layer=0.0,
                      gap=1.0, V_top=0.0):
    """Finite-volume Poisson solution from the metal to the plasma edge.

    charge: total charge per area, on the surface or spread over a top depth
    layer: thickness of a damaged top layer; gap: vacuum width above the film
    """
    n_film, n_gap = 400, 20
    h_film = thickness / n_film
    centres = (np.arange(n_film) + 0.5) * h_film
    k_cells = np.where(centres > thickness - layer, k_damaged, k)
    g = np.concatenate([eps0 * k_cells / h_film,
                        np.full(n_gap, eps0 * n_gap / gap)])
    node_charge = np.zeros(n_film + n_gap + 1)
    if spread == 0.0:
        node_charge[n_film] = charge
    else:
        cells = np.flatnonzero(centres > thickness - spread)
        node_charge[cells] += 0.5 * charge / len(cells)
        node_charge[cells + 1] += 0.5 * charge / len(cells)
    rhs = node_charge[1:-1].copy()
    rhs[-1] += g[-1] * V_top
    bands = np.zeros((3, len(rhs)))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    return solve_banded((1, 1), bands, rhs)[n_film - 1]


def integrate_charging(net_current, V_stop, span=100.0):
    """Integrate dV/dtau = net_current(V)/J, where tau = J*t/C in volts.

    Returns tau at which V_stop is reached (None if never) and the last V.
    """
    def reached(tau, y):
        return y[0] - V_stop
    reached.terminal = True
    sol = solve_ivp(lambda tau, y: [net_current(y[0]) / J], (0.0, span),
                    [0.0], events=reached, max_step=0.1,
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    hits = sol.t_events[0]
    return (hits[0] if len(hits) else None), sol.y[0, -1]


# Main estimate
C = k * eps0 / d
charge = C * V_target
field = V_target / d
time = charge / J
dose = charge / q_e

# Poisson solution fed with the charge J*t: when does it reach 10 V?
time_poisson = brentq(lambda t: surface_potential(J * t) - V_target,
                      1e-6, 1e-2, xtol=1e-14)
assert abs(time_poisson / time - 1) < 1e-6
assert abs(time - 0.2e-3) < 0.05e-3

# The time to reach a given field is the same for every thickness
for other_d in (50 * nm, 200 * nm):
    t_field = brentq(lambda t: surface_potential(J * t, thickness=other_d)
                     - field * other_d, 1e-6, 1e-2, xtol=1e-14)
    assert abs(t_field / time - 1) < 1e-6

# Geometry corrections: derived time ratios against the Poisson solution
ratio_sheath = 1 + d / (k * sheath)
rise = (surface_potential(charge, gap=sheath, V_top=V_plasma)
        - surface_potential(0.0, gap=sheath, V_top=V_plasma))
assert abs(V_target / rise - ratio_sheath) < 1e-7
V_start = surface_potential(0.0, gap=sheath, V_top=V_plasma)

ratio_buried = d / (d - buried / 2)
V_buried = surface_potential(charge, spread=buried)
assert abs(V_target / V_buried - ratio_buried) < 1e-6

C_damaged = eps0 / ((d - damaged) / k + damaged / k_damaged)
ratio_damaged = C_damaged / C
V_damaged = surface_potential(charge, layer=damaged)
assert abs(V_target / V_damaged - ratio_damaged) < 1e-6

# Electron feedback: closed form against integration, then saturation
tau_electron = V_target + T_e * np.log(
    (1 - np.exp(-V_float / T_e))
    / (1 - np.exp((V_target - V_float) / T_e)))
tau_numeric, _ = integrate_charging(
    lambda V: J * (1 - np.exp((V - V_float) / T_e)), V_target)
assert tau_numeric is not None
assert abs(tau_numeric / tau_electron - 1) < 1e-6
ratio_electron = tau_electron / V_target

V_float_low = 8.0
tau_low, V_end = integrate_charging(
    lambda V: J * (1 - np.exp((V - V_float_low) / T_e)), V_target)
assert tau_low is None and abs(V_end - V_float_low) < 1e-6

# Delay bound for rising leakage, tried on a strong and steep leakage
J_strong = 0.2 * J


def steep_leakage(V):
    x = max(V, 0.0) / V_target
    return J_strong * x * np.exp(5 * (np.sqrt(x) - 1))


tau_leak, _ = integrate_charging(lambda V: J - steep_leakage(V), V_target)
delay_strong = tau_leak / V_target - 1
assert 0 < delay_strong < J_strong / (J - J_strong)
delay_leak = J_leak / (J - J_leak)

# Upper bound on the photocurrent: one electron per photon
J_photo = q_e * photon_flux
ratio_photo_slow = J / (J - J_photo)
ratio_photo_fast = J / (J + J_photo)
for sign, ratio in ((-1, ratio_photo_slow), (1, ratio_photo_fast)):
    tau_photo, _ = integrate_charging(lambda V: J + sign * J_photo, V_target)
    assert abs(tau_photo / V_target - ratio) < 1e-6

# Tunnelling through a triangular barrier: formula against quadrature
mass = mass_ratio * const.m_e


def wkb_exponent(F):
    return (4 * np.sqrt(2 * mass) * (q_e * barrier)**1.5
            / (3 * const.hbar * q_e * F))


for F in (field, F_break):
    width = barrier / F
    assert width < d
    action, _ = quad(lambda x: 2 * np.sqrt(
        2 * mass * q_e * max(barrier - F * x, 0.0)) / const.hbar, 0, width)
    assert abs(action / wkb_exponent(F) - 1) < 1e-6
log_T = -wkb_exponent(field) / np.log(10)
log_supply = np.log10(J * per_cm2) - log_T

# All slowing effects together
rise_all = (surface_potential(charge, spread=buried, layer=damaged,
                              gap=sheath, V_top=V_plasma) - V_start)
C_all = charge / rise_all
tau_all, _ = integrate_charging(
    lambda V: J * (1 - np.exp((V - V_float) / T_e)) - J_photo - J_leak,
    V_target)
assert tau_all is not None
time_all = tau_all * C_all / J
assert 1 < time_all / time < 2

time_break = k * eps0 * F_break / J
V_step_rf = J / (rf_frequency * C)


def show(label, value, unit):
    print(f"{label}: {value} {unit}".rstrip())


show("Film thickness", f"{d / nm:.0f}", "nm")
show("Relative permittivity", f"{k:.1f}", "")
show("Net ion current density", f"{J * per_cm2 * 1e3:.1f}", "mA/cm2")
show("Target surface potential", f"{V_target:.0f}", "V")
show("Vacuum permittivity", f"{eps0 / 100:.4e}", "F/cm")
show("Capacitance per area", f"{C * per_cm2 * 1e9:.2f}", "nF/cm2")
show("Charge per area at target", f"{charge * per_cm2 * 1e6:.4f}", "uC/cm2")
show("Singly charged ion dose", f"{dose * per_cm2:.3e}", "per cm2")
show("Mean spacing of charges", f"{dose**-0.5 / nm:.2f}", "nm")
show("Field at target", f"{field / 1e8:.2f}", "MV/cm")
show("Charging time, formula", f"{time * 1e3:.4f}", "ms")
show("Charging time, Poisson", f"{time_poisson * 1e3:.4f}", "ms")
show("Sheath width", f"{sheath * 1e3:.1f}", "mm")
show("Plasma potential", f"{V_plasma:.0f}", "V")
show("Initial potential from sheath", f"{V_start * 1e3:.2f}", "mV")
show("Delay from sheath", f"{100 * (ratio_sheath - 1):.4f}", "%")
show("Depth of spread charge", f"{buried / nm:.0f}", "nm")
show("Delay from spread charge", f"{100 * (ratio_buried - 1):.2f}", "%")
show("Damaged layer thickness", f"{damaged / nm:.0f}", "nm")
show("Damaged layer permittivity", f"{k_damaged:.1f}", "")
show("Delay from damaged layer", f"{100 * (ratio_damaged - 1):.2f}", "%")
show("Floating potential", f"{V_float:.0f}", "V")
show("Electron temperature", f"{T_e:.0f}", "eV")
show("Delay from electrons", f"{100 * (ratio_electron - 1):.2f}", "%")
show("Low floating potential tried", f"{V_float_low:.0f}", "V")
show("Final potential in that case", f"{V_end:.3f}", "V")
show("Leakage at target", f"{J_leak * per_cm2:.1e}", "A/cm2")
show("Largest delay from leakage", f"{100 * delay_leak:.2f}", "%")
show("Photon flux", f"{photon_flux * per_cm2:.1e}", "per cm2 per s")
show("Largest photocurrent", f"{J_photo * per_cm2 * 1e3:.3f}", "mA/cm2")
show("Largest photo delay", f"{100 * (ratio_photo_slow - 1):.1f}", "%")
show("Largest photo speed-up", f"{100 * (1 - ratio_photo_fast):.1f}",
     "% less time")
show("Tunnel barrier", f"{barrier:.1f}", "eV")
show("Tunnelling mass", f"{mass_ratio:.1f}", "electron masses")
show("WKB exponent at target", f"{wkb_exponent(field):.1f}", "")
show("log10 of transmission", f"{log_T:.1f}", "")
show("log10 of supply current needed to match J", f"{log_supply:.1f}",
     "(current in A/cm2)")
show("Breakdown field, rough", f"{F_break / 1e8:.1f}", "MV/cm")
show("Breakdown voltage", f"{F_break * d:.0f}", "V")
show("Time to breakdown field at constant J", f"{time_break * 1e3:.2f}", "ms")
show("Field at floating potential", f"{V_float / d / 1e8:.2f}", "MV/cm")
show("Radio frequency", f"{rf_frequency / 1e6:.2f}", "MHz")
show("Voltage step per RF cycle", f"{V_step_rf * 1e3:.2f}", "mV")
show("Time with all slowing effects", f"{time_all * 1e3:.3f}", "ms")
show("Ratio to simple estimate", f"{time_all / time:.2f}", "")
print("ALL CHECKS PASSED")
```

Printed output:

```
Film thickness: 100 nm
Relative permittivity: 2.5
Net ion current density: 1.0 mA/cm2
Target surface potential: 10 V
Vacuum permittivity: 8.8542e-14 F/cm
Capacitance per area: 22.14 nF/cm2
Charge per area at target: 0.2214 uC/cm2
Singly charged ion dose: 1.382e+12 per cm2
Mean spacing of charges: 8.51 nm
Field at target: 1.00 MV/cm
Charging time, formula: 0.2214 ms
Charging time, Poisson: 0.2214 ms
Sheath width: 0.3 mm
Plasma potential: 30 V
Initial potential from sheath: 4.00 mV
Delay from sheath: 0.0133 %
Depth of spread charge: 4 nm
Delay from spread charge: 2.04 %
Damaged layer thickness: 10 nm
Damaged layer permittivity: 4.0
Delay from damaged layer: 3.90 %
Floating potential: 16 V
Electron temperature: 3 eV
Delay from electrons: 4.22 %
Low floating potential tried: 8 V
Final potential in that case: 8.000 V
Leakage at target: 1.0e-06 A/cm2
Largest delay from leakage: 0.10 %
Photon flux: 1.0e+15 per cm2 per s
Largest photocurrent: 0.160 mA/cm2
Largest photo delay: 19.1 %
Largest photo speed-up: 13.8 % less time
Tunnel barrier: 3.0 eV
Tunnelling mass: 0.4 electron masses
WKB exponent at target: 224.5
log10 of transmission: -97.5
log10 of supply current needed to match J: 94.5 (current in A/cm2)
Breakdown field, rough: 5.0 MV/cm
Breakdown voltage: 50 V
Time to breakdown field at constant J: 1.11 ms
Field at floating potential: 1.60 MV/cm
Radio frequency: 13.56 MHz
Voltage step per RF cycle: 3.33 mV
Time with all slowing effects: 0.292 ms
Ratio to simple estimate: 1.32
ALL CHECKS PASSED
```
